# Berry curvature of a band group from its projector: a numerical check

```python
"""Berry curvature of a group of bands, tested on a four-state lattice model.

Result under test, with A_j = i sum_n <u_n|d_j u_n> and
Omega = d_x A_y - d_y A_x for a group separated by a gap from other bands:
  Omega = i Tr(P [d_x P, d_y P])
        = -2 Im sum_{n in, m out} <n|d_x H|m><m|d_y H|n> / (E_n - E_m)^2
P: projector on the group; H: Hamiltonian (eV); k: wave vector (1/angstrom);
E_n: band energies (eV); Omega: curvature (angstrom^2).
Model: sigma acts on two orbitals, s on spin, all on one lattice site.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants

a = 4.0        # lattice constant, angstrom
t = 1.0        # orbital hopping, eV
m = -0.8       # mass at k = 0, eV
r = 1.0        # dispersion of the mass, eV
lam = 0.2      # spin-orbit hopping, eV
w = 0.3        # hopping that flips orbital and spin, eV
B0 = 0.02      # spin splitting field, eV
OCC, EMP = [0, 1], [2, 3]
STEP = 1e-3 / a

one = np.eye(2, dtype=complex)
px = np.array([[0, 1], [1, 0]], dtype=complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0, -1.0]).astype(complex)
SX, SY, SZ = np.kron(px, one), np.kron(py, one), np.kron(pz, one)
TX, TY, TZ = np.kron(one, px), np.kron(one, py), np.kron(one, pz)
SXTX = np.kron(px, px)


def hamiltonian(k, B):
    x, y = a * k[0], a * k[1]
    mass = m + r * (2 - np.cos(x) - np.cos(y))
    return (t * (np.sin(x) * SX + np.sin(y) * SY) + mass * SZ
            + lam * (np.sin(x) * TY - np.sin(y) * TX) + B * TZ
            + w * np.sin(y) * SXTX)


def hamiltonian_gradient(k):
    x, y = a * k[0], a * k[1]
    hx = a * (t * np.cos(x) * SX + r * np.sin(x) * SZ + lam * np.cos(x) * TY)
    hy = a * (t * np.cos(y) * SY + r * np.sin(y) * SZ - lam * np.cos(y) * TX
              + w * np.cos(y) * SXTX)
    return hx, hy


def derivative(f, k, axis):
    """Fourth-order central difference of f along one component of k."""
    e = np.zeros(2)
    e[axis] = STEP
    return (8 * (f(k + e) - f(k - e)) - f(k + 2 * e) + f(k - 2 * e)) / (12 * STEP)


def projector(k, B, bands=OCC):
    v = np.linalg.eigh(hamiltonian(k, B))[1][:, bands]
    return v @ v.conj().T


def smooth_frame(center, B, bands):
    """Orthonormal frame from fixed trial vectors projected on the group."""
    trial = np.linalg.eigh(hamiltonian(center, B))[1][:, bands]

    def frame(k):
        left, _, right = np.linalg.svd(projector(k, B, bands) @ trial,
                                       full_matrices=False)
        return left @ right
    return frame


def curvature_from_connection(frame, k):
    """Curl of the traced connection, directly from its definition."""
    def connection(axis):
        return lambda q: np.real(1j * np.trace(
            frame(q).conj().T @ derivative(frame, q, axis)))
    return derivative(connection(1), k, 0) - derivative(connection(0), k, 1)


def curvature_from_projector(k, B):
    P = projector(k, B)
    Px, Py = [derivative(lambda q: projector(q, B), k, j) for j in (0, 1)]
    value = 1j * np.trace(P @ (Px @ Py - Py @ Px))
    assert abs(value.imag) < 1e-7
    return value.real


def pair_terms(k, B, rows, columns):
    """Contributions of band pairs to the curvature of the row bands."""
    E, v = np.linalg.eigh(hamiltonian(k, B))
    hx, hy = [v.conj().T @ g @ v for g in hamiltonian_gradient(k)]
    return np.array([[0.0 if n == q else
                      -2 * np.imag(hx[n, q] * hy[q, n]) / (E[n] - E[q])**2
                      for q in columns] for n in rows])


def band_curvature(k, B, n):
    return curvature_from_connection(smooth_frame(k, B, [n]), k)


print(f"lattice constant a = {a:.1f} angstrom")
print(f"t = {t:.1f} eV, m = {m:.1f} eV, r = {r:.1f} eV")
print(f"lambda = {lam:.1f} eV, w = {w:.1f} eV, B = {B0:.2f} eV")

# General wave vector: three independent roads to the total curvature
k1 = np.array([0.10, 0.15])
E1, v1 = np.linalg.eigh(hamiltonian(k1, B0))
for j, g in enumerate(hamiltonian_gradient(k1)):
    assert np.allclose(g, derivative(lambda q: hamiltonian(q, B0), k1, j), atol=1e-8)
plain = smooth_frame(k1, B0, OCC)
omega_def = curvature_from_connection(plain, k1)
omega_proj = curvature_from_projector(k1, B0)
table = pair_terms(k1, B0, range(4), range(4))
omega_pairs = table[:2, 2:].sum()
assert abs(omega_def) > 0.1
assert abs(omega_def - omega_proj) < 1e-4
assert abs(omega_def - omega_pairs) < 1e-4
print(f"general k = ({k1[0]:.2f}, {k1[1]:.2f}) 1/angstrom")
print("band energies (eV): " + ", ".join(f"{e:.4f}" for e in E1))
print(f"Omega, curl of connection = {omega_def:.5f} angstrom^2")
print(f"Omega, projector formula  = {omega_proj:.5f} angstrom^2")
print(f"Omega, occ-empty pairs    = {omega_pairs:.5f} angstrom^2")

# Projector identities and matrix elements of its derivative
P1 = projector(k1, B0)
Q1 = np.eye(4) - P1
for j, g in enumerate(hamiltonian_gradient(k1)):
    dP = derivative(lambda q: projector(q, B0), k1, j)
    assert np.linalg.norm(dP) > 0.1
    assert np.linalg.norm(P1 @ dP @ P1) < 1e-7
    assert np.linalg.norm(Q1 @ dP @ Q1) < 1e-7
    dP_bands = v1.conj().T @ dP @ v1
    g_bands = v1.conj().T @ g @ v1
    for n in OCC:
        for q in EMP:
            assert abs(dP_bands[q, n] - g_bands[q, n] / (E1[n] - E1[q])) < 1e-7

# Separate bands: inside pairs are present in each and cancel in the sum
single = np.array([band_curvature(k1, B0, n) for n in range(4)])
assert np.allclose(single, table.sum(axis=1), rtol=1e-5, atol=1e-4)
assert abs(single[:2].sum() - omega_def) < 1e-3
for n in OCC:
    for q in range(n + 1, 4):
        print(f"pair b_{n+1}{q+1} at general k = {table[n, q]:.4f} angstrom^2")
for n in OCC:
    print(f"band {n+1} curvature at general k = {single[n]:.4f} angstrom^2")


# A frame that mixes the occupied states in a k-dependent way
def twisted(k):
    x, y = a * k[0], a * k[1]
    return plain(k) @ expm(1j * (0.5 * x * px + 0.5 * y * py
                                 + np.sin(x) * y * one))


omega_twisted = curvature_from_connection(twisted, k1)
Ux, Uy = [derivative(twisted, k1, j) for j in (0, 1)]
inside = np.real(np.diag(1j * (Ux.conj().T @ P1 @ Uy - Uy.conj().T @ P1 @ Ux)))
outside = np.real(np.diag(1j * (Ux.conj().T @ Q1 @ Uy - Uy.conj().T @ Q1 @ Ux)))
assert np.max(np.abs(inside)) > 0.1
assert abs(inside.sum()) < 1e-6
assert abs(outside.sum() - omega_def) < 1e-4
assert abs(omega_twisted - omega_def) < 1e-4
print(f"twisted frame, inside part r_1 = {inside[0]:.4f} angstrom^2")
print(f"twisted frame, inside part r_2 = {inside[1]:.4f} angstrom^2")
print(f"twisted frame, outside part 1 = {outside[0]:.4f} angstrom^2")
print(f"twisted frame, outside part 2 = {outside[1]:.4f} angstrom^2")
print(f"twisted frame, Omega = {omega_twisted:.5f} angstrom^2")

# Unequal weights leave a contribution from pairs inside the group
f = np.array([1.0, 0.5, 0.0, 0.0])
weighted = f @ single
weighted_pairs = sum((f[n] - f[q]) * table[n, q]
                     for n in range(4) for q in range(n + 1, 4))
without_inside = weighted_pairs - (f[0] - f[1]) * table[0, 1]
assert abs(weighted - weighted_pairs) < 1e-3
assert abs(weighted - without_inside) > 0.1
print(f"weights {f[0]:.1f}, {f[1]:.1f}: sum = {weighted:.4f} angstrom^2")
print(f"same without pair b_12 = {without_inside:.4f} angstrom^2")

# Zone centre: hand-calculable values, and approach to degeneracy
k0 = np.zeros(2)
total_formula = np.sign(m) * t**2 * a**2 / m**2
E0 = np.linalg.eigh(hamiltonian(k0, B0))[0]
print("k = 0 energies (eV): " + ", ".join(f"{e:.2f}" for e in E0))
print("k = 0: B (eV) | band 1 | band 2 | total (angstrom^2)")
for B in (0.04, 0.02, 0.01):
    bands = [band_curvature(k0, B, n) for n in OCC]
    total = curvature_from_projector(k0, B)
    spin_part = lam**2 * a**2 / (2 * B**2)
    expected = [total_formula / 2 + spin_part, total_formula / 2 - spin_part]
    assert np.allclose(bands, expected, rtol=1e-5)
    assert abs(total - total_formula) < 1e-4
    print(f"  {B:.2f} | {bands[0]:.2f} | {bands[1]:.2f} | {total:.4f}")

# Exact degeneracy inside the group
E_deg = np.linalg.eigh(hamiltonian(k0, 0.0))[0]
assert abs(E_deg[1] - E_deg[0]) < 1e-12
deg_proj = curvature_from_projector(k0, 0.0)
deg_def = curvature_from_connection(smooth_frame(k0, 0.0, OCC), k0)
deg_pairs = pair_terms(k0, 0.0, OCC, EMP).sum()
assert max(abs(deg_proj - total_formula), abs(deg_def - total_formula),
           abs(deg_pairs - total_formula)) < 1e-4
bohr = physical_constants["Bohr radius"][0] * 1e10
print(f"B = 0, degenerate pair: total = {deg_proj:.4f} angstrom^2")
print(f"the same total = {deg_proj / bohr**2:.3f} bohr^2")

# Brillouin-zone integral against overlaps of neighbouring occupied spaces
N = 48
dk = 2 * np.pi / (a * N)
states = np.empty((N, N, 4, 2), dtype=complex)
integral, gap = 0.0, np.inf
for i in range(N):
    for j in range(N):
        k = dk * np.array([i, j])
        E, v = np.linalg.eigh(hamiltonian(k, B0))
        states[i, j] = v[:, :2]
        gap = min(gap, E[2] - E[1])
        integral += pair_terms(k, B0, OCC, EMP).sum() * dk**2 / (2 * np.pi)


def link(p, q):
    return np.linalg.det(states[p].conj().T @ states[q])


flux = 0.0
for i in range(N):
    for j in range(N):
        c = [(i, j), ((i + 1) % N, j), ((i + 1) % N, (j + 1) % N), (i, (j + 1) % N)]
        flux -= np.angle(link(c[0], c[1]) * link(c[1], c[2])
                         * link(c[2], c[3]) * link(c[3], c[0]))
chern = flux / (2 * np.pi)
assert gap > 0.1
assert abs(chern - round(chern)) < 1e-8 and round(chern) != 0
assert abs(integral - chern) < 1e-4
print(f"mesh = {N} x {N}, smallest direct gap = {gap:.4f} eV")
print(f"integral of Omega / (2 pi) = {integral:.6f} (no unit)")
print(f"Chern number from overlaps = {chern:.6f} (no unit)")
print("success")
```

It prints:

```
lattice constant a = 4.0 angstrom
t = 1.0 eV, m = -0.8 eV, r = 1.0 eV
lambda = 0.2 eV, w = 0.3 eV, B = 0.02 eV
general k = (0.10, 0.15) 1/angstrom
band energies (eV): -1.0933, -0.6871, 0.8020, 0.9784
Omega, curl of connection = -19.70445 angstrom^2
Omega, projector formula  = -19.70445 angstrom^2
Omega, occ-empty pairs    = -19.70445 angstrom^2
pair b_12 at general k = 1.2728 angstrom^2
pair b_13 at general k = -7.0074 angstrom^2
pair b_14 at general k = -0.6483 angstrom^2
pair b_23 at general k = -1.7830 angstrom^2
pair b_24 at general k = -10.2658 angstrom^2
band 1 curvature at general k = -6.3829 angstrom^2
band 2 curvature at general k = -13.3215 angstrom^2
twisted frame, inside part r_1 = -7.3245 angstrom^2
twisted frame, inside part r_2 = 7.3245 angstrom^2
twisted frame, outside part 1 = -8.5348 angstrom^2
twisted frame, outside part 2 = -11.1696 angstrom^2
twisted frame, Omega = -19.70445 angstrom^2
weights 1.0, 0.5: sum = -13.0437 angstrom^2
same without pair b_12 = -13.6801 angstrom^2
k = 0 energies (eV): -0.82, -0.78, 0.78, 0.82
k = 0: B (eV) | band 1 | band 2 | total (angstrom^2)
  0.04 | 187.50 | -212.50 | -25.0000
  0.02 | 787.50 | -812.50 | -25.0000
  0.01 | 3187.50 | -3212.50 | -25.0000
B = 0, degenerate pair: total = -25.0000 angstrom^2
the same total = -89.277 bohr^2
mesh = 48 x 48, smallest direct gap = 1.4503 eV
integral of Omega / (2 pi) = -2.000000 (no unit)
Chern number from overlaps = -2.000000 (no unit)
success
```
